# Correcting Minimum-Image Pair Histograms Beyond Half the Cell Side: test program

```python
"""Minimum-image pair histograms in a periodic cube of side L.

Result under test: for L/2 <= r <= L/sqrt(2), the fraction of a sphere of
radius r inside the cube |x|,|y|,|z| <= L/2 is f(r) = 3 L/(2 r) - 2.
Dividing a minimum-image histogram by f removes the geometric loss and gives
the mean pair density over the directions that remain visible.
Symbols: L cell side, r pair distance, N atom number, h relative pair density.
Lengths are in nm. The example is a 112-atom amorphous InGaZnO4 cell.
"""
import numpy as np
from scipy import constants

rng = np.random.default_rng(2718)


def shell_fraction(r, side):
    return 3 * side / (2 * r) - 2


def shell_volume(a, b, side):
    return (3 * np.pi * side * (b**2 - a**2)
            - 8 * np.pi / 3 * (b**3 - a**3))


def ball_in_cube(radius, side):
    return (3 * np.pi * side * radius**2 - 8 * np.pi * radius**3 / 3
            - np.pi * side**3 / 4)


def fold(d, side):
    return d - side * np.round(d / side)


def rms(x):
    return np.sqrt(np.mean(np.asarray(x)**2))


# Example cell: standard atomic masses in g/mol, rough film density in g/cm3
formula_units = 16
atoms = 7 * formula_units
metals = 3 * formula_units
indium = formula_units
formula_mass = 114.818 + 69.723 + 65.38 + 4 * 15.999
density = 6.1
volume = formula_units * formula_mass / constants.N_A / density * 1e21
L = volume**(1 / 3)
low, high = L / 2, L / np.sqrt(2)

# Nearly uniform directions on a sphere, used for direct counting
n_dir = 400000
index = np.arange(n_dir)
uz = 1 - 2 * (index + 0.5) / n_dir
phi = np.pi * (1 + np.sqrt(5)) * index
directions = np.column_stack((np.sqrt(1 - uz**2) * np.cos(phi),
                              np.sqrt(1 - uz**2) * np.sin(phi), uz))


def counted_fraction(r, edges):
    inside = np.abs(directions) * r <= np.asarray(edges) / 2
    return np.mean(np.all(inside, axis=1))


sample_r = np.array([0.60, 0.65, 0.70, 0.75])
sample_count = np.array([counted_fraction(r, [L] * 3) for r in sample_r])
assert np.allclose(sample_count, shell_fraction(sample_r, L), atol=5e-4)
assert abs(counted_fraction(0.999 * low, [L] * 3) - 1) < 1e-12
end_fraction = counted_fraction(high, [L] * 3)
assert abs(end_fraction - shell_fraction(high, L)) < 5e-4

# Beyond L/sqrt(2) the removed caps overlap and the formula must fail
r_beyond = 0.80 * L
beyond_count = counted_fraction(r_beyond, [L] * 3)
beyond_formula = shell_fraction(r_beyond, L)
assert beyond_count > beyond_formula + 0.05

# Rectangular cell with unequal edges
box = np.array([0.96, 1.00, 1.06]) * L
r_box = 0.60 * L
box_count = counted_fraction(r_box, box)
box_formula = box.sum() / (2 * r_box) - 2
assert abs(box_count - box_formula) < 5e-4

# Volumes from a midpoint grid in one octant of the cube
n_grid = 160
axis = (np.arange(n_grid) + 0.5) * L / (2 * n_grid)
sq = axis**2
radius2 = sq[:, None, None] + sq[None, :, None] + sq[None, None, :]
for R in (0.55 * L, 0.62 * L, high):
    grid_share = np.mean(radius2 < R**2)
    assert abs(grid_share - ball_in_cube(R, L) / L**3) < 5e-4
share_below = ball_in_cube(low, L) / L**3
share_window = shell_volume(low, high, L) / L**3
share_corner = 1 - share_below - share_window

# Directional pair density h = 1 + a [cos(kx) + cos(ky) + cos(kz)]
amplitude, r_wave, half_bin = 0.10, 0.70, 0.01
k = 2 * np.pi / L
points = r_wave * directions
h_dir = 1 + amplitude * np.cos(k * points).sum(axis=1)
visible = np.all(np.abs(points) <= L / 2, axis=1)
sphere_mean = h_dir.mean()
visible_mean = h_dir[visible].mean()
analytic_mean = 1 + 3 * amplitude * np.sin(k * r_wave) / (k * r_wave)
assert abs(sphere_mean - analytic_mean) < 5e-4
ia, ib, ic = np.nonzero((radius2 >= (r_wave - half_bin)**2)
                        & (radius2 < (r_wave + half_bin)**2))
wave = np.cos(k * axis)
h_sum = np.sum(1 + amplitude * (wave[ia] + wave[ib] + wave[ic]))
cell_volume = (L / (2 * n_grid))**3
bin_volume = shell_volume(r_wave - half_bin, r_wave + half_bin, L)
histogram_mean = 8 * h_sum * cell_volume / bin_volume
assert abs(histogram_mean - visible_mean) < 0.01
assert abs(visible_mean - sphere_mean) > 0.02

# Bins that exactly fill the window
n_bins = 10
edges = np.linspace(low, high, n_bins + 1)
mid = (edges[1:] + edges[:-1]) / 2
width = edges[1] - edges[0]
visible_volume = shell_volume(edges[:-1], edges[1:], L)
full_volume = 4 * np.pi / 3 * (edges[1:]**3 - edges[:-1]**3)
midpoint_volume = 4 * np.pi * mid**2 * width * shell_fraction(mid, L)
bin_error = np.max(np.abs(midpoint_volume / visible_volume - 1))


def window_counts(d):
    r = np.sqrt(np.einsum('ij,ij->i', d, d))
    return np.histogram(r, bins=n_bins, range=(low, high))[0]


# Independent uniform atoms: the corrected histogram must be one
snapshots = 1500
first, second = np.triu_indices(atoms, 1)
counts = np.zeros(n_bins)
for _ in range(snapshots):
    x = rng.random((atoms, 3)) * L
    counts += window_counts(fold(x[first] - x[second], L))
pairs = snapshots * len(first)
probability = visible_volume / L**3
expected = pairs * probability
z_score = (counts - expected) / np.sqrt(expected * (1 - probability))
assert np.max(np.abs(z_score)) < 5
uniform_corrected = counts / expected
uniform_raw = counts / (pairs * full_volume / L**3)
assert uniform_raw[-1] < 0.25


# Correlated atoms: random sequential placement with an excluded core
def packing(n, side, core, trials):
    while True:
        candidates = rng.random((trials, 3)) * side
        placed = []
        while len(candidates) and len(placed) < n:
            chosen = candidates[0]
            placed.append(chosen)
            d = fold(candidates - chosen, side)
            candidates = candidates[np.einsum('ij,ij->i', d, d) > core**2]
        if len(placed) == n:
            return np.array(placed)


core = 0.25
small_runs, large_runs = 1000, 35
shifts = L * np.array([[a, b, c] for a in (-1, 0, 1)
                       for b in (-1, 0, 1) for c in (-1, 0, 1)])
first, second = np.triu_indices(metals, 1)
minimum_counts = np.zeros(n_bins)
image_counts = np.zeros(n_bins)
for _ in range(small_runs):
    x = packing(metals, L, core, 2000)
    d = fold(x[first] - x[second], L)
    minimum_counts += window_counts(d)
    image_counts += window_counts((d[:, None] + shifts).reshape(-1, 3))
n_large = 8 * metals
first, second = np.triu_indices(n_large, 1)
large_counts = np.zeros(n_bins)
for _ in range(large_runs):
    x = packing(n_large, 2 * L, core, 16000)
    large_counts += window_counts(fold(x[first] - x[second], 2 * L))
small_scale = small_runs * metals**2 / (2 * L**3)
large_scale = large_runs * n_large**2 / (2 * (2 * L)**3)
g_large = large_counts / (large_scale * full_volume)
g_raw = minimum_counts / (small_scale * full_volume)
g_corrected = minimum_counts / (small_scale * visible_volume)
g_images = image_counts / (small_scale * full_volume)
g_other_norm = g_corrected * metals / (metals - 1)
packing_noise = rms(np.sqrt(1 / minimum_counts + 1 / large_counts))
assert np.max(np.abs(g_corrected - g_large)) < 0.08
assert np.max(np.abs(g_images - g_large)) < 0.08
assert rms(g_raw - g_large) > 0.3

# Counting noise in one snapshot, uncorrelated-pair estimate
all_pairs = atoms * (atoms - 1) / 2 * bin_volume / L**3
indium_pairs = indium * (indium - 1) / 2 * bin_volume / L**3

# Thermal change of cell side in a constant-pressure run
temperature, bulk_modulus = 300.0, 100e9
volume_m3 = volume * 1e-27
relative_volume = np.sqrt(constants.k * temperature
                          / (bulk_modulus * volume_m3))
relative_side = relative_volume / 3
f_wave = shell_fraction(r_wave, L)
fraction_error = 3 * L * relative_side / (2 * r_wave * f_wave)
sphere_atoms = atoms / L**3 * 4 * np.pi / 3 * high**3

print(f"Atoms, metals, indium in cell: {atoms}, {metals}, {indium}")
print(f"Formula mass: {formula_mass:.3f} g/mol; density: {density} g/cm3")
print(f"Cell volume: {volume:.4f} nm3; side L: {L:.4f} nm")
print(f"Window L/2 to L/sqrt(2): {low:.4f} to {high:.4f} nm")
for r, direct in zip(sample_r, sample_count):
    f = shell_fraction(r, L)
    print(f"r={r:.2f} nm: f={f:.4f}, counted={direct:.4f}, 1/f={1/f:.3f}")
print(f"f at L/sqrt(2): {shell_fraction(high, L):.4f}; "
      f"counted {end_fraction:.4f}")
print(f"r=0.80 L: formula {beyond_formula:.4f}, counted {beyond_count:.4f}")
print(f"Rectangular edges/L: {np.round(box / L, 2)}; r/L={r_box/L:.2f}")
print(f"Rectangular f: formula {box_formula:.4f}, counted {box_count:.4f}")
print(f"Cube volume share below L/2: {100*share_below:.2f} %")
print(f"Cube volume share in window: {100*share_window:.2f} %")
print(f"Cube volume share beyond window: {100*share_corner:.2f} %")
print(f"Mean atoms in full sphere r=L/sqrt(2): {sphere_atoms:.1f}")
print(f"Histogram bin width: {width:.5f} nm; bins: {n_bins}")
print(f"Largest midpoint bin-volume error: {100*bin_error:.3f} %")
print(f"Uniform-atom snapshots: {snapshots}")
for i in (0, 4, 9):
    print(f"Uniform r={mid[i]:.4f} nm: raw {uniform_raw[i]:.4f}, "
          f"corrected {uniform_corrected[i]:.4f}")
print(f"Largest uniform deviation: {np.max(np.abs(z_score)):.2f} sigma")
print(f"Packing core: {core:.2f} nm; runs small/large: "
      f"{small_runs}/{large_runs}")
print(f"Large packing: {n_large} sites, side {2*L:.4f} nm")
for i in (0, 4, 9):
    print(f"Packing r={mid[i]:.4f} nm: raw {g_raw[i]:.3f}, corrected "
          f"{g_corrected[i]:.3f}, images {g_images[i]:.3f}, "
          f"large {g_large[i]:.3f}")
print(f"RMS difference from large cell, raw: {rms(g_raw-g_large):.4f}")
print(f"RMS difference, corrected, N^2: {rms(g_corrected-g_large):.4f}")
print(f"RMS difference, corrected, N(N-1): {rms(g_other_norm-g_large):.4f}")
print(f"RMS difference, all images, N^2: {rms(g_images-g_large):.4f}")
print(f"Estimated packing counting noise: {packing_noise:.4f}")
print(f"Directional test: amplitude {amplitude:.2f}, r={r_wave:.2f} nm")
print(f"Spherical mean {sphere_mean:.4f}; visible mean {visible_mean:.4f}; "
      f"histogram {histogram_mean:.4f}")
print(f"Noise-estimate bin: {r_wave:.2f} nm, width {2*half_bin:.2f} nm")
print(f"All pairs in bin: {all_pairs:.1f}; noise "
      f"{100/np.sqrt(all_pairs):.1f} %")
print(f"In-In pairs in bin: {indium_pairs:.2f}; noise "
      f"{100/np.sqrt(indium_pairs):.1f} %")
print(f"1/N for all atoms: {100/atoms:.2f} %; for In: {100/indium:.2f} %")
print(f"Temperature: {temperature:.0f} K; rough bulk modulus: "
      f"{bulk_modulus/1e9:.0f} GPa")
print(f"Thermal RMS change of L: {100*relative_side:.3f} %")
print(f"Resulting RMS change of f at 0.70 nm: {100*fraction_error:.2f} %")
print("checks complete")
```

It prints:

```
Atoms, metals, indium in cell: 112, 48, 16
Formula mass: 313.917 g/mol; density: 6.1 g/cm3
Cell volume: 1.3673 nm3; side L: 1.1099 nm
Window L/2 to L/sqrt(2): 0.5550 to 0.7848 nm
r=0.60 nm: f=0.7748, counted=0.7747, 1/f=1.291
r=0.65 nm: f=0.5613, counted=0.5613, 1/f=1.782
r=0.70 nm: f=0.3784, counted=0.3784, 1/f=2.643
r=0.75 nm: f=0.2198, counted=0.2198, 1/f=4.550
f at L/sqrt(2): 0.1213; counted 0.1213
r=0.80 L: formula -0.1250, counted 0.0124
Rectangular edges/L: [0.96 1.   1.06]; r/L=0.60
Rectangular f: formula 0.5167, counted 0.5167
Cube volume share below L/2: 52.36 %
Cube volume share in window: 44.15 %
Cube volume share beyond window: 3.49 %
Mean atoms in full sphere r=L/sqrt(2): 165.9
Histogram bin width: 0.02299 nm; bins: 10
Largest midpoint bin-volume error: 0.096 %
Uniform-atom snapshots: 1500
Uniform r=0.5664 nm: raw 0.9406, corrected 1.0020
Uniform r=0.6584 nm: raw 0.5278, corrected 0.9988
Uniform r=0.7733 nm: raw 0.1527, corrected 0.9999
Largest uniform deviation: 1.59 sigma
Packing core: 0.25 nm; runs small/large: 1000/35
Large packing: 384 sites, side 2.2198 nm
Packing r=0.5664 nm: raw 0.961, corrected 1.023, images 1.024, large 1.034
Packing r=0.6584 nm: raw 0.530, corrected 1.003, images 1.003, large 0.998
Packing r=0.7733 nm: raw 0.151, corrected 0.992, images 0.989, large 0.997
RMS difference from large cell, raw: 0.5508
RMS difference, corrected, N^2: 0.0077
RMS difference, corrected, N(N-1): 0.0179
RMS difference, all images, N^2: 0.0094
Estimated packing counting noise: 0.0075
Directional test: amplitude 0.10, r=0.70 nm
Spherical mean 0.9446; visible mean 0.8656; histogram 0.8664
Noise-estimate bin: 0.70 nm, width 0.02 nm
All pairs in bin: 211.8; noise 6.9 %
In-In pairs in bin: 4.09; noise 49.5 %
1/N for all atoms: 0.89 %; for In: 6.25 %
Temperature: 300 K; rough bulk modulus: 100 GPa
Thermal RMS change of L: 0.183 %
Resulting RMS change of f at 0.70 nm: 1.15 %
checks complete
```
